# Balanced steady-state free precession: offset profile, dark bands and optimal flip angle: verification in Python

```python
"""Balanced steady-state free precession with alternating +x/-x pulses.

Result under test, just after a +x pulse (m = Mx + i My):
  m = i M0 (1-E1) sin(beta) (1 + E2 exp(-i theta)) / D
  D = a + b cos(theta), a = 1 - E1 c - E2^2 (E1-c), b = E2 (1-E1)(1+c)
with c = cos(beta), E1 = exp(-TR/T1), E2 = exp(-TR/T2), and theta the
phase gained from the offset in one repetition time TR.
Short-TR on-resonance optimum: cos(beta) = (T1-T2)/(T1+T2).
The independent road is the real pulse train, built from matrix
exponentials of the Bloch equations and repeated for 40 T1.
Times are in ms, angles in rad inside the program, and M0 = 1.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

T1, T2, TR = 1000.0, 100.0, 5.0
PI = np.pi


def free_map(theta, tr, duration, t1, t2):
    """Bloch evolution of (Mx, My, Mz, 1) without radio frequency."""
    w = theta / tr
    gen = np.array([[-1/t2, -w, 0, 0], [w, -1/t2, 0, 0],
                    [0, 0, -1/t1, 1/t1], [0, 0, 0, 0]])
    return expm(gen * duration)


def pulse_map(angle):
    gen = np.zeros((4, 4))
    gen[1, 2], gen[2, 1] = angle, -angle
    return expm(gen)


def train(theta, beta, tr=TR, t1=T1, t2=T2, alternate=True,
          start=(0.0, 0.0, 1.0)):
    """Magnetization after the last +x pulse of a long pulse train."""
    free = free_map(theta, tr, tr, t1, t2)
    other = pulse_map(-beta if alternate else beta)
    pair = pulse_map(beta) @ free @ other @ free
    n_pairs = int(20 * t1 / tr) + 1
    state = np.linalg.matrix_power(pair, n_pairs) @ np.array([*start, 1.0])
    return state[:3]


def train_echo(theta, beta, tr=TR, t1=T1, t2=T2):
    """Complex transverse magnetization at TR/2 after a +x pulse."""
    state = np.append(train(theta, beta, tr, t1, t2), 1.0)
    v = free_map(theta, tr, tr / 2, t1, t2) @ state
    return v[0] + 1j * v[1]


def formula(theta, beta, tr=TR, t1=T1, t2=T2):
    """Closed forms: m after pulse, Mz after pulse, m at TR/2."""
    e1, e2 = np.exp(-tr / t1), np.exp(-tr / t2)
    c, s = np.cos(beta), np.sin(beta)
    den = (1 - e1*c - e2**2*(e1 - c)
           + e2*(1 - e1)*(1 + c)*np.cos(theta))
    m = 1j * (1 - e1) * s * (1 + e2 * np.exp(-1j * theta)) / den
    z = (1 - e1) * (c*(1 + e2*np.cos(theta)) + e2*(np.cos(theta) + e2)) / den
    echo = (1j * (1 - e1) * s * np.sqrt(e2) / den
            * ((1 + e2)*np.cos(theta/2) + 1j*(1 - e2)*np.sin(theta/2)))
    return m, z, echo


def short_tr_signal(theta, beta):
    t, cc = np.tan(beta / 2), abs(np.cos(theta / 2))
    return t * cc / (cc**2 + t**2 * T1 / T2)


def best_angle_exact(tr):
    e1, e2 = np.exp(-tr / T1), np.exp(-tr / T2)
    return np.arccos((e1 - e2) / (1 - e1 * e2))


def best_angle_train(tr):
    """Optimal on-resonance angle found by search on the pulse train."""
    found = minimize_scalar(lambda b: -abs(train_echo(0.0, b, tr)),
                            bounds=(0.2, 1.5), method="bounded",
                            options={"xatol": 1e-8})
    return found.x


# Full vector and echo against the pulse train, two relaxation pairs
largest_error = 0.0
for t1, t2, tr in ((T1, T2, TR), (300.0, 250.0, 40.0)):
    for beta in (0.1, 0.6, 1.5, 2.7):
        for theta in (-2.0, 0.0, 0.7, PI, 4.4, 2*PI, 3*PI):
            v = train(theta, beta, tr, t1, t2)
            m, z, echo = formula(theta, beta, tr, t1, t2)
            errors = (abs(v[0] + 1j*v[1] - m), abs(v[2] - z),
                      abs(train_echo(theta, beta, tr, t1, t2) - echo))
            largest_error = max(largest_error, *errors)
assert largest_error < 1e-9

# The steady state does not depend on the starting magnetization
assert np.allclose(train(1.0, 0.6), train(1.0, 0.6, start=(0.5, -0.3, -0.8)),
                   atol=1e-10)

# Constant-phase pulses shift the whole pattern by pi
for theta in (0.0, 0.9, 2.5):
    v_const = train(theta, 0.6, alternate=False)
    v_alt = train(theta + PI, 0.6)
    assert abs(np.hypot(*v_const[:2]) - np.hypot(*v_alt[:2])) < 1e-10

# Optimal angle: exact law, short-TR law and its leading correction
beta_simple = np.arccos((T1 - T2) / (T1 + T2))
beta_exact = best_angle_exact(TR)
beta_found = best_angle_train(TR)
assert abs(beta_found - beta_exact) < 2e-5
tr_long = 20.0
shortfall = 1 - np.cos(best_angle_train(tr_long)) / np.cos(beta_simple)
correction_ratio = shortfall * 6 * T1 * T2 / tr_long**2
assert abs(correction_ratio - 1) < 0.05

# Largest on-resonance echo
peak = abs(train_echo(0.0, beta_found))
peak_formula = np.sqrt(np.tanh(TR/(2*T1)) / (2*np.sinh(TR/T2)))
peak_limit = 0.5 * np.sqrt(T2 / T1)
assert abs(peak - peak_formula) < 1e-9

# Short-TR profile: the echo deviation must fall as TR squared
b_test = np.radians(40.0)
deviation = [abs(train_echo(2.0, b_test, tr)) - short_tr_signal(2.0, b_test)
             for tr in (8.0, 4.0)]
order_ratio = deviation[0] / deviation[1]
assert 3.7 < order_ratio < 4.3

# Dark band: position, residue, and the Ernst-angle condition
offsets = np.linspace(0, 4*PI, 161)
profile = np.array([abs(train_echo(th, beta_exact)) for th in offsets])
minima = [offsets[k] for k in range(1, 160)
          if profile[k] < profile[k-1] and profile[k] < profile[k+1]]
assert np.allclose(minima, [PI, 3*PI])
residue = abs(train_echo(PI, beta_exact))
residue_estimate = TR / (2*T1) / np.tan(beta_exact / 2)
assert abs(residue / residue_estimate - 1) < 0.01
ernst = np.arccos(np.exp(-TR / T1))
equal_angle = brentq(lambda b: abs(train_echo(0.0, b))
                     - abs(train_echo(PI, b)), 0.03, 0.4)
assert abs(equal_angle - ernst) < 1e-6
for beta, lowest in ((0.8*ernst, 0.0), (1.2*ernst, PI)):
    grid = np.linspace(0, PI, 41)
    values = [abs(train_echo(th, beta)) for th in grid]
    assert abs(grid[int(np.argmin(values))] - lowest) < 1e-12

# Resonance becomes the maximum over offset at the exact optimal angle;
# a long TR separates the exact angle from the short-TR one
tr_wide = 60.0
threshold = brentq(lambda b: abs(train_echo(0.02, b, tr_wide))
                   - abs(train_echo(0.0, b, tr_wide)), 0.3, 1.0)
assert abs(threshold - best_angle_exact(tr_wide)) < 5e-4
assert abs(threshold - beta_simple) > 5e-3

# Off-resonance maximum for a pulse below the optimal angle
beta_small = np.radians(15.0)
horn = minimize_scalar(lambda th: -abs(train_echo(th, beta_small)),
                       bounds=(0.5, 3.0), method="bounded")
horn_limit = 2*np.arccos(np.tan(beta_small/2) * np.sqrt(T1/T2))
assert abs(horn.x - horn_limit) < 0.02
assert abs(-horn.fun / peak_limit - 1) < 0.01

# Width of the dark band at half the on-resonance signal
theta_half = brentq(lambda th: abs(train_echo(th, beta_exact)) - peak/2,
                    1.0, 3.1)
width = (PI - theta_half) / (PI * TR) * 1000
width_limit = (PI - 2*np.arccos(2 - np.sqrt(3))) / (PI * TR) * 1000
assert abs(width / width_limit - 1) < 0.03

v_pass, v_dark = train(0.0, beta_exact), train(PI, beta_exact)
tilt = np.degrees(np.arctan2(np.hypot(*v_pass[:2]), v_pass[2]))
deg = np.degrees
print(f"T1 = {T1:.0f} ms, T2 = {T2:.0f} ms, TR = {TR:.0f} ms, M0 = 1")
print(f"E1 = {np.exp(-TR/T1):.6f}, E2 = {np.exp(-TR/T2):.6f}")
print(f"largest error, formulas against pulse train: {largest_error:.1e} M0")
print(f"(T1-T2)/(T1+T2) = {np.cos(beta_simple):.6f}")
print(f"exact cos(beta) at this TR = {np.cos(beta_exact):.6f}")
print(f"optimal angle, short-TR law: {deg(beta_simple):.4f} degrees")
print(f"optimal angle, exact law:    {deg(beta_exact):.4f} degrees")
print(f"optimal angle, pulse train:  {deg(beta_found):.3f} degrees")
print(f"TR^2 correction, found/predicted at TR = {tr_long:.0f} ms: "
      f"{correction_ratio:.3f}")
print(f"largest on-resonance echo: {peak:.5f} M0")
print(f"its short-TR limit:        {peak_limit:.5f} M0")
print("echo magnitude against offset at the exact optimal angle:")
for fraction in (0, 0.25, 0.5, 0.75, 0.9, 1, 1.1, 1.5, 2):
    th = fraction * PI
    print(f"  theta/pi = {fraction:4.2f}, offset = {fraction*500/TR:5.1f} Hz,"
          f" echo = {abs(train_echo(th, beta_exact)):.5f} M0,"
          f" short-TR law = {short_tr_signal(th, beta_exact):.5f} M0")
print(f"My at echo, theta = 0:    {train_echo(0, beta_exact).imag:+.5f} M0")
print(f"My at echo, theta = 2 pi: {train_echo(2*PI, beta_exact).imag:+.5f} M0")
print("dark-band centres found: "
      + ", ".join(f"{th/PI:.3f} pi" for th in minima))
print(f"first dark band at {500/TR:.1f} Hz, band spacing {1000/TR:.1f} Hz")
print(f"echo residue at dark band: {residue:.5f} M0")
print(f"residue estimate:          {residue_estimate:.5f} M0")
print(f"residue / on-resonance echo: {100*residue/peak:.2f} percent")
print(f"dark-band width at half signal: {width:.2f} Hz")
print(f"its short-TR limit:             {width_limit:.2f} Hz")
print(f"after pulse, theta = 0:  My = {v_pass[1]:.5f}, Mz = {v_pass[2]:.5f},"
      f" length = {np.linalg.norm(v_pass):.5f} M0")
print(f"tilt from z at theta = 0: {tilt:.3f} degrees; "
      f"beta/2 = {deg(beta_exact)/2:.3f} degrees")
print(f"after pulse, theta = pi: My = {v_dark[1]:.5f}, Mz = {v_dark[2]:.5f},"
      f" length = {np.linalg.norm(v_dark):.5f} M0")
print(f"Ernst angle: {deg(ernst):.4f} degrees")
print(f"angle of equal signal at theta = 0 and pi: {deg(equal_angle):.4f}"
      " degrees")
print(f"TR = {tr_wide:.0f} ms: resonance becomes the maximum at "
      f"{deg(threshold):.3f} degrees")
print(f"TR = {tr_wide:.0f} ms: exact optimal angle "
      f"{deg(best_angle_exact(tr_wide)):.3f} degrees")
print(f"15 degree pulse: echo on resonance "
      f"{abs(train_echo(0, beta_small)):.5f} M0")
print(f"15 degree pulse: maximum {-horn.fun:.5f} M0 at theta = "
      f"{deg(horn.x):.2f} degrees (short-TR law {deg(horn_limit):.2f})")
print(f"echo deviation ratio on halving TR: {order_ratio:.3f}")
print("finished without a failed check")
```

Output:

```
T1 = 1000 ms, T2 = 100 ms, TR = 5 ms, M0 = 1
E1 = 0.995012, E2 = 0.951229
largest error, formulas against pulse train: 4.1e-14 M0
(T1-T2)/(T1+T2) = 0.818182
exact cos(beta) at this TR = 0.818148
optimal angle, short-TR law: 35.0968 degrees
optimal angle, exact law:    35.1002 degrees
optimal angle, pulse train:  35.100 degrees
TR^2 correction, found/predicted at TR = 20 ms: 0.999
largest on-resonance echo: 0.15808 M0
its short-TR limit:        0.15811 M0
echo magnitude against offset at the exact optimal angle:
  theta/pi = 0.00, offset =   0.0 Hz, echo = 0.15808 M0, short-TR law = 0.15811 M0
  theta/pi = 0.25, offset =  25.0 Hz, echo = 0.15759 M0, short-TR law = 0.15762 M0
  theta/pi = 0.50, offset =  50.0 Hz, echo = 0.14906 M0, short-TR law = 0.14907 M0
  theta/pi = 0.75, offset =  75.0 Hz, echo = 0.10568 M0, short-TR law = 0.10555 M0
  theta/pi = 0.90, offset =  90.0 Hz, echo = 0.04885 M0, short-TR law = 0.04828 M0
  theta/pi = 1.00, offset = 100.0 Hz, echo = 0.00790 M0, short-TR law = 0.00000 M0
  theta/pi = 1.10, offset = 110.0 Hz, echo = 0.04885 M0, short-TR law = 0.04828 M0
  theta/pi = 1.50, offset = 150.0 Hz, echo = 0.14906 M0, short-TR law = 0.14907 M0
  theta/pi = 2.00, offset = 200.0 Hz, echo = 0.15808 M0, short-TR law = 0.15811 M0
My at echo, theta = 0:    +0.15808 M0
My at echo, theta = 2 pi: -0.15808 M0
dark-band centres found: 1.000 pi, 3.000 pi
first dark band at 100.0 Hz, band spacing 200.0 Hz
echo residue at dark band: 0.00790 M0
residue estimate:          0.00790 M0
residue / on-resonance echo: 5.00 percent
dark-band width at half signal: 34.40 Hz
its short-TR limit:             34.54 Hz
after pulse, theta = 0:  My = 0.16208, Mz = 0.49875, length = 0.52443 M0
tilt from z at theta = 0: 18.003 degrees; beta/2 = 17.550 degrees
after pulse, theta = pi: My = 0.00810, Mz = -0.00187, length = 0.00831 M0
Ernst angle: 5.7248 degrees
angle of equal signal at theta = 0 and pi: 5.7248 degrees
TR = 60 ms: resonance becomes the maximum at 35.578 degrees
TR = 60 ms: exact optimal angle 35.579 degrees
15 degree pulse: echo on resonance 0.11217 M0
15 degree pulse: maximum 0.15808 M0 at theta = 130.88 degrees (short-TR law 130.79)
echo deviation ratio on halving TR: 3.984
finished without a failed check
```
